# Transference number from current pulses and a concentration cell

**Student:** I have a gel of LiTFSI in PVDF-HFP between two lithium electrodes. I pass a short current pulse and read the voltage after switching off. How can that give the cation transference number?

**Lecturer:** The pulse builds up a salt concentration difference proportional to $1-t_+^0$. A concentration cell converts the voltage you read into that difference. Here are the premises.

1. The gel is homogeneous and contains Li$^+$, TFSI$^-$ and one neutral "solvent". The polymer and its liquid move together and count as that solvent. The salt is fully dissociated, and electroneutrality gives $c_+=c_-=c$, in moles per volume of gel.
2. Temperature and pressure are uniform, and transport is one-dimensional and free of bulk reactions. The Stefan–Maxwell drag law holds.
3. The partial molar volumes $\bar V_e$ of salt and $\bar V_0$ of solvent are constant.
4. The sole electrode reaction is $\mathrm{Li}\rightleftharpoons\mathrm{Li}^++\mathrm e^-$. It is at equilibrium once the current is off.
5. The gel starts uniform at concentration $c_\infty$, and we keep first order in the current density $i$.

The gel fills $0<x<L$, and positive $i$ runs towards $+x$. Lithium dissolves at $x=0$ and deposits at $x=L$.

## The flux law

**Student:** Why not start from Fick's law?

**Lecturer:** Because we must know which velocity the flux refers to. Let $v_+,v_-,v_0$ be the species velocities and $\tilde\mu_\pm$ the electrochemical potentials. With positive drag coefficients $K_+$ and $K_-$ against the solvent, and $K_\pm$ between the ions,

$$c\,\tilde\mu_+'=K_+(v_0-v_+)+K_\pm(v_--v_+),$$
$$c\,\tilde\mu_-'=K_-(v_0-v_-)+K_\pm(v_+-v_-).$$

A prime means $\partial/\partial x$. Add the two lines. The ion–ion drag cancels, and so does the electric potential in $\mu_e=\tilde\mu_++\tilde\mu_-$:

$$c\,\mu_e'=K_+(v_0-v_+)+K_-(v_0-v_-).$$

The current density is $i=Fc(v_+-v_-)$, so $v_+=v_-+i/(Fc)$. Insert this and solve for the anion flux $N_-=cv_-$:

$$N_-=cv_0-\frac{c^2}{K_++K_-}\,\mu_e'-\left(1-t_+^0\right)\frac iF,\qquad 1-t_+^0=\frac{K_+}{K_++K_-}.$$

At uniform composition $\mu_e'=0$, and the anions carry the fraction $1-t_+^0$ of the current relative to the solvent. That is the meaning of the superscript 0.

Now define $\chi$ and the salt diffusion coefficient $D$ by

$$\chi=1-\frac{d\ln c_0}{d\ln c},\qquad D\chi=\frac{c^2}{K_++K_-}\frac{d\mu_e}{dc}.$$

The flux law becomes

$$N_-=cv_0-D\chi\,c'-\left(1-t_+^0\right)\frac iF. \tag{1}$$

## Where the solvent goes

**Student:** The solvent does not react at the electrodes. So I would set $v_0=0$ and diffuse the salt with coefficient $D\chi$.

**Lecturer:** At the electrodes $v_0=0$ is right. Inside the gel it conflicts with premise 3, which says

$$c_0\bar V_0+c\bar V_e=1.$$

If $c$ rises somewhere and $\bar V_e>0$, then $c_0$ must fall there, so solvent must leave. Differentiating the volume condition gives $dc_0/dc=-\bar V_e/\bar V_0$, hence

$$\chi=1+\frac{c\bar V_e}{c_0\bar V_0}=\frac1{c_0\bar V_0}=\frac1{1-c\bar V_e}.$$

To find the solvent motion, consider the volume flux $q=\bar V_0N_0+\bar V_eN_-$, with $N_0=c_0v_0$. Continuity of solvent and anions gives

$$\frac{\partial q}{\partial x}=-\frac{\partial}{\partial t}\left(\bar V_0c_0+\bar V_ec\right)=0.$$

Neither solvent nor anions cross the electrode surfaces, so $q=0$ there and therefore everywhere.

**Student:** But the lithium surfaces move. One dissolves and the other grows.

**Lecturer:** With the backs of the electrodes held fixed, both surfaces shift towards $-x$ at the same speed, because equal amounts of the same metal leave and arrive. We measure $x$ and all velocities in the frame of these surfaces. The drag law and the current contain velocity differences, so they keep their form.

Put (1) into $q=0$ and use the volume condition:

$$v_0=\bar V_e\left[D\chi\,c'+\left(1-t_+^0\right)\frac iF\right].$$

Back in (1), the bracket is multiplied by $c\bar V_e-1=-1/\chi$:

$$N_-=-D\,c'-\frac{1-t_+^0}{\chi}\,\frac iF. \tag{2}$$

So the coefficient that governs spreading in the closed cell is $D$. The factor $\chi$ has moved to the current term.

## The problem at first order

**Student:** $D$, $\chi$ and $t_+^0$ all depend on concentration. Doesn't that spoil a closed solution?

**Lecturer:** Write $c=c_\infty+u$, with $u$ proportional to $i$ at first order. Anion continuity, $\partial c/\partial t=-N_-'$, gives

$$\frac{\partial c}{\partial t}=\left(Dc'\right)'+\frac iF\left(\frac{1-t_+^0}{\chi}\right)'.$$

The last term is $i$ times a concentration gradient, so it is of second order. The variation of $D$ also enters at second order. What remains is

$$\frac{\partial u}{\partial t}=D\,u'',$$

with all coefficients taken at $c_\infty$. At both electrodes $N_-=0$, and (2) gives

$$u'=-G,\qquad G=\frac{\left(1-t_+^0\right)i}{\chi FD}. \tag{3}$$

## The pulse

**Lecturer:** First treat the face at $x=0$ as if the gel extended to infinity, and call that solution $w$. Its gradient $w'$ obeys the same diffusion equation. It starts at zero, is held at $-G$ on the surface, and vanishes far away. Hence

$$w'=-G\,\operatorname{erfc}\frac{x}{2\sqrt{Dt}}.$$

Integrate from $x$ to infinity, where $w=0$. At the surface, with $z=x/(2\sqrt{Dt})$,

$$w(0,t)=2G\sqrt{Dt}\int_0^\infty\operatorname{erfc}z\,dz=2G\sqrt{\frac{Dt}{\pi}}.$$

The integral follows by parts: the boundary term vanishes, and $\int_0^\infty(2z/\sqrt\pi)\,e^{-z^2}dz=1/\sqrt\pi$.

**Student:** And the other electrode?

**Lecturer:** It has the same gradient, but there the salt is depleted. Take $u=w(x,t)-w(L-x,t)$. This satisfies the diffusion equation and the initial condition. Its gradient at either face is $-G\left[1+\operatorname{erfc}\left(L/2\sqrt{Dt}\right)\right]$, which tends to the required $-G$ for $t\ll L^2/D$. In the same limit $w(L,t)$ drops out, so each face contributes $w(0,t)$. At the end of a pulse of length $t_i$, the difference $\Delta c=c(0)-c(L)$ is

$$\Delta c=4G\sqrt{\frac{Dt_i}{\pi}}=\frac{4\left(1-t_+^0\right)i\sqrt{t_i}}{F\chi\sqrt{\pi D}}. \tag{4}$$

**Student:** With my stationary solvent, would $\chi$ still appear to the first power?

**Lecturer:** No. The surface gradient would still be $G$, but $D\chi$ would replace $D$ under the square root in $4G\sqrt{Dt_i/\pi}$. That would leave $\sqrt\chi$ in the denominator of (4). The first power comes from letting the solvent move as the volume condition demands.

**Student:** "Much shorter than $L^2/D$" is vague. Can I check a particular pulse?

**Lecturer:** Yes, by solving the finite cell. The steady profile with gradient $-G$ and zero mean is $G(L/2-x)$. Its cosine series on $0<x<L$ contains odd $n$ with coefficients $4GL/(\pi^2n^2)$. Each cosine has zero slope at both faces and decays at the rate $n^2\pi^2D/L^2$. Subtracting the decaying series from the steady profile gives $u=0$ at $t=0$, as required. The difference between the faces is then

$$\frac{\Delta c}{GL}=1-\frac8{\pi^2}\sum_{n=1,3,5,\dots}\frac{e^{-n^2\pi^2\theta}}{n^2},\qquad\theta=\frac{Dt_i}{L^2}. \tag{5}$$

Compare this with the short-pulse value $4\sqrt{\theta/\pi}$ from (4).

## From concentration to voltage

**Student:** I measure a voltage, and it contains ohmic and kinetic losses.

**Lecturer:** Read it just after the current stops. Then $i=0$, and premise 4 puts the electrodes at equilibrium. For two electrodes of the same metal, this equilibrium means $F\,d\phi=d\tilde\mu_+$, where $\phi$ is the electrode potential. In the gel, zero current means $v_+=v_-$, so the drag law gives

$$\tilde\mu_+'=\frac{K_+}{K_++K_-}\,\mu_e'=\left(1-t_+^0\right)\mu_e'.$$

The right side integrates to a function of composition:

$$U(c)=\frac1F\int_{c_{\rm ref}}^{c}\left(1-t_+^0\right)\frac{d\mu_e}{d\tilde c}\,d\tilde c.$$

This is the voltage of a concentration cell, positive when the electrode at $c$ lies above the one at $c_{\rm ref}$. It depends on the two end concentrations and not on the profile between them. The polarised cell therefore reads

$$\Delta U=U(c(0))-U(c(L))=\frac{dU}{d\ln c}\,\frac{\Delta c}{c_\infty} \tag{6}$$

to first order, with the derivative taken at $c_\infty$.

**Student:** The difference decays as soon as I switch off. Which reading do I use?

**Lecturer:** The problem is linear, so switching off at $t_i$ amounts to adding a current $-i$ from that moment. While $t\ll L^2/D$, the concentration difference is proportional to $\sqrt t-\sqrt{t-t_i}$. Plot the voltage against that quantity and extrapolate the line to $t=t_i$. This gives the $\Delta U$ that belongs to (4).

## The transference number

**Lecturer:** Combine (4) and (6). The voltage $\Delta U$ is a straight line through the origin when plotted against $i\sqrt{t_i}$, with slope

$$s=\frac{dU}{d\ln c}\,\frac{4\left(1-t_+^0\right)}{c_\infty F\chi\sqrt{\pi D}}.$$

Solve for the transference number:

$$\boxed{1-t_+^0=\frac{s\,c_\infty F\sqrt{\pi D}}{4\,dU/d\ln c}\left(1-\frac{d\ln c_0}{d\ln c}\right)} \tag{7}$$

**Student:** That looks circular. You showed that $dU/d\ln c$ itself contains $1-t_+^0$.

**Lecturer:** It does, so $s$ contains $1-t_+^0$ twice: once from the salt build-up and once from the voltage. Dividing by the measured $dU/d\ln c$ removes the second factor together with the unknown $d\mu_e/dc$. One factor is left, and no activity coefficient is needed.

## A worked case

**Student:** Let me try it on a model gel.

**Lecturer:** Take a LiTFSI/PVDF-HFP gel with $c_\infty=$ 1000 mol m$^{-3}$ and $L=$ 0.5 mm. Assume $D=$ 10⁻¹⁰ m$^2$ s$^{-1}$ and $\bar V_e=$ 150 cm$^3$ mol$^{-1}$. The readings are made up for the exercise. A concentration cell between 800 and 1250 mol m$^{-3}$ gives 18 mV, and we assume $U$ linear in $\ln c$ over that span. Pulses at $i=$ 2 A m$^{-2}$ give these extrapolated voltages:

| $t_i$ (s) | $\Delta U$ (mV) |
|---|---|
| 25 | 0.48 |
| 64 | 0.76 |
| 100 | 0.96 |

**Student:** First I check the longest pulse. It has $\theta=$ 0.040. The finite-cell formula (5) gives $\Delta c/(GL)=$ 0.4512, and the short-pulse value is 0.4514. They agree to better than one part in a thousand.

Next, the concentration cell:

$$\frac{dU}{d\ln c}=\frac{U_{\rm cell}}{\ln(c_2/c_1)},$$

where $c_2$ is the higher concentration and $c_1$ the lower. This is 40.3 mV. The volume condition gives $\chi=1/(1-c_\infty\bar V_e)=$ 1.18.

For the slope I fit a line through the origin by least squares, with $X=i\sqrt{t_i}$:

$$s=\frac{\sum X\,\Delta U}{\sum X^2}.$$

The result is $s=$ 4.78 × 10⁻⁵ V m$^2$ A$^{-1}$ s$^{-1/2}$.

**Lecturer:** Now use (7).

**Student:** It gives $1-t_+^0=$ 0.60, so $t_+^0=$ 0.40. Putting this back into (4), the longest pulse produces $\Delta c=$ 23.7 mol m$^{-3}$, which is 2.4 percent of $c_\infty$.

**Lecturer:** Both surface concentrations therefore stay inside the span of the concentration cell. For this model gel, the cations carry the fraction 0.40 of the current relative to the solvent when the composition is uniform.